# How coherency strain narrows the spinodal of an epitaxial alloy film: test program

```python
"""Coherency strain and the spinodal of an epitaxial alloy film.

Result under test, for isotropic elasticity with the same constant moduli in
film and substrate: a small composition modulation has free-energy curvature
    f''(x) + 2 B R,   B = v Y eta^2,   (1-nu)/2 <= R <= 1,
where f is the regular-solution free energy per mixed site, v the site volume,
Y = E/(1-nu) the biaxial modulus, eta = d ln(a)/dx, and R the fraction of the
bulk coherency energy left after relaxation at the free surface.
For lateral wavenumber k and film thickness h the smallest R is
    1 - (1+nu)(1-exp(-2 k h))/2.
Units: nm, GPa, eV per mixed site, K. Depth z is measured from the surface.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KB = Boltzmann / elementary_charge
GPA_NM3 = 1e-18 / elementary_charge       # one GPa nm^3 in eV

# Rough typical model parameters, GaAs-GaSb regime
omega, eta, lattice = 0.17, 0.075, 0.59
c11, c12, c44 = 105.0, 48.0, 52.0
thickness, period = 10.0, 40.0
T_low, T_growth = 500.0, 750.0
stiffness_slope = -0.30                  # relative change from x=0 to x=1

volume = lattice**3 / 4
nu = c12 / (c11 + c12)
young = (c11 - c12) * (c11 + 2*c12) / (c11 + c12)
biaxial = young / (1 - nu)
B = volume * biaxial * eta**2 * GPA_NM3
k_film = 2*np.pi / period


def cube_matrix(p, q):
    return np.array([[p, q, q], [q, p, q], [q, q, p]])


def elastic_form(k, h, normal, shear, n_film=100, n_sub=160):
    """Elastic cost matrix for profiles g(z) in the film.

    Displacements U(z) sin(kx), W(z) cos(kx) are relaxed numerically. With
    g_hat = g*sqrt(dz), energy/area = eta^2 delta^2 g_hat.M.g_hat/2.
    """
    nodes = np.r_[np.linspace(0, h, n_film + 1),
                  h + np.linspace(0, 10/k, n_sub + 1)[1:]]
    n = len(nodes) - 1
    stiff = np.zeros((4, 4))
    stiff[:3, :3] = normal
    stiff[3, 3] = shear
    unit = np.array([1.0, 1.0, 1.0, 0.0])
    A = np.zeros((2*n + 2, 2*n + 2))
    load = np.zeros((2*n + 2, n_film))
    for j, dz in enumerate(np.diff(nodes)):
        b = np.zeros((4, 4))              # columns U0, W0, U1, W1
        b[0, [0, 2]] = k/2
        b[2, [1, 3]] = [-1/dz, 1/dz]
        b[3] = [-1/dz, -k/2, 1/dz, -k/2]
        s = slice(2*j, 2*j + 4)
        A[s, s] += dz * b.T @ stiff @ b
        if j < n_film:
            load[s, j] = np.sqrt(dz) * b.T @ stiff @ unit
    A, load = A[:-2, :-2], load[:-2]      # substrate clamped far below
    M = (unit @ stiff @ unit*np.eye(n_film)
         - load.T @ np.linalg.solve(A, load)) / 2
    return (M + M.T)/2, (nodes[:n_film] + nodes[1:n_film+1])/2, h/n_film


def r_best(k, h, poisson):
    return 1 - (1 + poisson)*(1 - np.exp(-2*k*h))/2


def r_uniform(k, h, poisson):
    return 1 - (1 + poisson)*(1 - np.exp(-k*h))**2/(k*h)


# Pinned layer: relax the normal strain from the elastic energy definition
def pinned_energy(e):
    def energy(ez):
        s = np.array([e, e, ez])
        return s @ cube_matrix(c11, c12) @ s / 2
    return minimize_scalar(energy, bracket=(-0.1, 0.1)).fun


assert abs(pinned_energy(0.02)/(biaxial*0.02**2) - 1) < 1e-8
for xs in (0.0, 0.5, 1.0):
    w = [pinned_energy(eta*(xs - x)) for x in (0.3, 0.4, 0.5)]
    curvature = (w[0] - 2*w[1] + w[2])/0.1**2
    assert abs(curvature/(2*biaxial*eta**2) - 1) < 1e-5


def layer_energy(x, xs, slope, finite):
    modulus = biaxial*(1 + slope*(x - 0.5))
    if finite:
        a, a_sub = 1 + eta*(x - 0.5), 1 + eta*(xs - 0.5)
        return volume*a**3*modulus*(a_sub/a - 1)**2*GPA_NM3
    return volume*modulus*(eta*(xs - x))**2*GPA_NM3


def layer_B(x, xs, slope, finite=True):
    d = 1e-3
    w = [layer_energy(x + s*d, xs, slope, finite) for s in (-1, 0, 1)]
    return (w[0] - 2*w[1] + w[2])/(2*d*d)


for x, xs, slope in ((0.5, 0.0, -0.3), (0.8, 0.2, 0.4), (0.9, 0.0, -0.8)):
    expected = B*(1 + slope*(x - 0.5) + 2*slope*(x - xs))
    assert abs(layer_B(x, xs, slope, False) - expected) < 1e-6
counter_B = layer_B(0.9, 0.0, -0.8, False)
assert counter_B < 0                     # positivity is conditional

# Surface relaxation: numerical elasticity against the closed formulas
for poisson in (0.0, 0.2, 0.4):
    p, q = 1 - poisson, poisson
    y = (p - q)*(p + 2*q)/p
    for kh in (0.3, 1.5, 5.0):
        k = kh/thickness
        M, z, dz = elastic_form(k, thickness, cube_matrix(p, q), (p - q)/2)
        values, vectors = np.linalg.eigh(M)
        assert abs(values[0]/y - r_best(k, thickness, poisson)) < 2e-3
        assert np.max(np.abs(values[1:]/y - 1)) < 2e-3
        best = np.exp(-k*z)
        best /= np.linalg.norm(best)
        assert abs(vectors[:, 0] @ best) > 0.999
        flat = np.ones(len(z))/np.sqrt(len(z))
        assert abs(flat @ M @ flat/y - r_uniform(k, thickness, poisson)) < 2e-3
        ramp = z/thickness
        G = quad(lambda s: np.exp(-k*s)*s/thickness, 0, thickness)[0]
        ratio = 1 - (1 + poisson)*k*G**2/(thickness/3)
        assert abs(ramp @ M @ ramp/(ramp @ ramp)/y - ratio) < 2e-3

R_best = r_best(k_film, thickness, nu)
R_flat = r_uniform(k_film, thickness, nu)
R_thick = (1 - nu)/2

# Cubic anisotropy, with lateral wavevectors along [100] and [110]
mean = (c11 + c12)/2
normal110 = np.array([[mean + c44, mean - c44, c12],
                      [mean - c44, mean + c44, c12], [c12, c12, c11]])
k_thick = 6/thickness
cubic = {}
for label, k in (("film", k_film), ("thick", k_thick)):
    M_iso = elastic_form(k, thickness, cube_matrix(c11, c12), (c11-c12)/2)[0]
    iso = np.linalg.eigvalsh(M_iso)[0]
    for axis, normal in (("100", cube_matrix(c11, c12)), ("110", normal110)):
        M = elastic_form(k, thickness, normal, c44)[0]
        low = np.linalg.eigvalsh(M)[0]
        assert low >= iso*(1 - 1e-8)
        cubic[label, axis] = low/biaxial


# Spinodal and its direct test with the complete modulated free energy
def spinodal(R, T):
    effective = omega - B*R
    if effective <= 2*KB*T:
        return None
    root = np.sqrt(1 - 2*KB*T/effective)
    return (1 - root)/2, (1 + root)/2


def critical_T(R):
    return max(0.0, (omega - B*R)/(2*KB))


def mix(x, T):
    return omega*x*(1-x) + KB*T*(x*np.log(x) + (1-x)*np.log(1-x))


M_film, z_film, dz_film = elastic_form(
    k_film, thickness, cube_matrix(c11, c12), (c11 - c12)/2)


def modulation_energy(x, T, profile, strain=True):
    delta = 0.01
    phase = 2*np.pi*np.arange(32)/32
    comp = x + delta*np.outer(profile, np.cos(phase))
    chemical = np.mean(mix(comp, T)) - mix(x, T)
    g_hat = profile*np.sqrt(dz_film)
    elastic = volume*eta**2*delta**2*(g_hat @ M_film @ g_hat)/2
    return chemical + strain*elastic*GPA_NM3/thickness


best_profile = np.exp(-k_film*z_film)
flat_profile = np.ones_like(z_film)
edges = spinodal(R_best, T_low)
assert edges is not None
for edge, inward in zip(edges, (1, -1)):
    assert modulation_energy(edge + 0.01*inward, T_low, best_profile) < 0
    assert modulation_energy(edge - 0.01*inward, T_low, best_profile) > 0
assert spinodal(R_flat, T_low) is None
assert modulation_energy(0.5, T_low, flat_profile) > 0
assert modulation_energy(0.5, T_growth, best_profile, False) < 0
assert modulation_energy(0.5, T_growth, best_profile) > 0
assert critical_T(R_thick) < T_growth

# Short-range correlations: quasi-chemical approximation, twelve neighbours.
# All of Omega is put into the pair energy, so local clusters pay no coherency
# strain. This is a limiting assumption: if the bulk coherency energy B does not
# depend on local order, the pair energy is (Omega-B)/12 and the threshold of
# the cheapest lateral mode is about 559 K, close to the mean-field value.
neighbours = 12


def pair_curvature(T):
    t = np.tanh(omega/(2*neighbours*KB*T))
    return 4*KB*T*(1 - (neighbours - 1)*t)/(1 + t)


def pair_free_energy(x, T):
    def energy(y):
        pairs = np.array([x - y, 1 - x - y, y, y])
        sites = np.array([x, 1 - x])
        return omega*y + KB*T*(neighbours/2*np.sum(pairs*np.log(pairs))
                               - (neighbours-1)*np.sum(sites*np.log(sites)))
    return minimize_scalar(energy, bounds=(1e-6, min(x, 1-x)-1e-6),
                           method="bounded", options={"xatol": 1e-11}).fun


for T in (500.0, 1000.0):
    d = 0.005
    f = [pair_free_energy(0.5 + s*d, T) for s in (-1, 0, 1)]
    assert abs((f[0] - 2*f[1] + f[2])/d**2 - pair_curvature(T)) < 2e-4
Tc_pair_free = brentq(pair_curvature, 250, 1200)
Tc_pair_best = brentq(lambda T: pair_curvature(T) + 2*B*R_best, 250, 1200)

# Gradient energy from nearest-neighbour bonds of the mixed fcc sublattice
bonds = np.array([v for v in np.ndindex(3, 3, 3)]) - 1
bonds = bonds[np.sum(bonds**2, axis=1) == 2]*lattice/2
q = k_film*np.array([1.0, 0.0, 0.0])
bond_loss = 1 - np.mean(np.cos(bonds @ q))
assert len(bonds) == neighbours
assert abs(bond_loss/(k_film**2*lattice**2/12) - 1) < 1e-2
gradient = 2*omega*(2*k_film**2)*lattice**2/12

# Dislocation estimate: misfit work equals line energy, 60-degree line
burgers = lattice/np.sqrt(2)
shear_iso = young/(2*(1 + nu))
line = (shear_iso*burgers**2*(1-nu/4)/(4*np.pi*(1-nu))
        * (np.log(thickness/burgers) + 1))
strain_limit = line/(biaxial*thickness*burgers/2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_gap(label, R, T):
    gap = spinodal(R, T)
    text = "none" if gap is None else f"{gap[0]:.3f} to {gap[1]:.3f}"
    print(f"unstable x, {label}, {T:.0f} K: {text}")


show("interaction Omega", omega, "eV", 3)
show("lattice slope eta", eta, "", 3)
show("lattice parameter", lattice, "nm", 2)
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
show("film thickness h", thickness, "nm", 1)
show("lateral period", period, "nm", 1)
show("site volume v", volume, "nm^3", 5)
show("Poisson ratio nu", nu)
show("Young modulus E", young, "GPa", 2)
show("biaxial modulus Y", biaxial, "GPa", 2)
show("coherency energy B", B, "eV")
show("wavenumber k", k_film, "1/nm")
show("k h", k_film*thickness)
show("R depth-uniform", R_flat)
show("R cheapest in film", R_best)
show("R thick-film limit", R_thick)
cases = (("no strain", 0.0), ("layers", 1.0), ("uniform lateral", R_flat),
         ("cheapest lateral", R_best), ("thick-film limit", R_thick))
for name, R in cases:
    show(f"Omega-BR, {name}", omega - B*R, "eV")
    if omega > B*R:
        show(f"Tc, {name}", critical_T(R), "K", 1)
    else:
        print(f"Tc, {name}: none")
for T in (T_low, T_growth):
    for name, R in cases:
        show_gap(name, R, T)
eta_layer = np.sqrt(omega/(volume*biaxial*GPA_NM3))
show("eta removing layer instability at all T", eta_layer)
show("eta removing thick-film instability at all T", eta_layer/np.sqrt(R_thick))
for label in ("film", "thick"):
    for axis in ("100", "110"):
        show(f"cubic lowest cost/Y, {label}, [{axis}]", cubic[label, axis])
show("relative stiffness change, x=0 to 1", stiffness_slope, "", 2)
for xs in (0.0, 0.5, 1.0):
    show(f"corrected layer B at x=0.5, substrate x={xs:.1f}",
         layer_B(0.5, xs, stiffness_slope), "eV")
show("counterexample layer B (slope -0.8, x=0.9, xs=0)", counter_B, "eV")
show("quasi-chemical Tc, no strain", Tc_pair_free, "K", 1)
show("quasi-chemical Tc, cheapest lateral, if local clusters pay no strain",
     Tc_pair_best, "K", 1)
show("gradient curvature, cheapest lateral", gradient, "eV", 6)
show("gradient lowering of Tc", gradient/(4*KB), "K", 2)
show("dislocation strain limit", strain_limit, "", 5)
show("corresponding composition amplitude", strain_limit/eta)
print("all assertions hold")
```

Running it gives:

```
interaction Omega: 0.170 eV
lattice slope eta: 0.075
lattice parameter: 0.59 nm
C11, C12, C44: 105, 48, 52 GPa
film thickness h: 10.0 nm
lateral period: 40.0 nm
site volume v: 0.05134 nm^3
Poisson ratio nu: 0.3137
Young modulus E: 74.88 GPa
biaxial modulus Y: 109.11 GPa
coherency energy B: 0.1967 eV
wavenumber k: 0.1571 1/nm
k h: 1.5708
R depth-uniform: 0.4752
R cheapest in film: 0.3715
R thick-film limit: 0.3431
Omega-BR, no strain: 0.1700 eV
Tc, no strain: 986.4 K
Omega-BR, layers: -0.0267 eV
Tc, layers: none
Omega-BR, uniform lateral: 0.0765 eV
Tc, uniform lateral: 444.0 K
Omega-BR, cheapest lateral: 0.0969 eV
Tc, cheapest lateral: 562.4 K
Omega-BR, thick-film limit: 0.1025 eV
Tc, thick-film limit: 594.8 K
unstable x, no strain, 500 K: 0.149 to 0.851
unstable x, layers, 500 K: none
unstable x, uniform lateral, 500 K: none
unstable x, cheapest lateral, 500 K: 0.333 to 0.667
unstable x, thick-film limit, 500 K: 0.300 to 0.700
unstable x, no strain, 750 K: 0.255 to 0.745
unstable x, layers, 750 K: none
unstable x, uniform lateral, 750 K: none
unstable x, cheapest lateral, 750 K: none
unstable x, thick-film limit, 750 K: none
eta removing layer instability at all T: 0.0697
eta removing thick-film instability at all T: 0.1190
cubic lowest cost/Y, film, [100]: 0.3780
cubic lowest cost/Y, film, [110]: 0.5055
cubic lowest cost/Y, thick, [100]: 0.3431
cubic lowest cost/Y, thick, [110]: 0.4880
relative stiffness change, x=0 to 1: -0.30
corrected layer B at x=0.5, substrate x=0.0: 0.1513 eV
corrected layer B at x=0.5, substrate x=0.5: 0.1967 eV
corrected layer B at x=0.5, substrate x=1.0: 0.2398 eV
counterexample layer B (slope -0.8, x=0.9, xs=0): -0.1495 eV
quasi-chemical Tc, no strain: 901.7 K
quasi-chemical Tc, cheapest lateral, if local clusters pay no strain: 374.3 K
gradient curvature, cheapest lateral: 0.000487 eV
gradient lowering of Tc: 1.41 K
dislocation strain limit: 0.00973
corresponding composition amplitude: 0.1297
all assertions hold
```
